\section*{Invariance of the Caroli trace when lead layers join the device}

\section{The boundary that must not matter}

A transport calculation divides an infinite conductor into a device and two leads, and someone has to decide where the device ends. If the computed transmission depended on that decision, it would describe the bookkeeping and not the conductor. The danger is real, because moving one boundary changes two ingredients of the Caroli trace, the Green function and the broadening matrix of that side. In the ladder model treated below, the correct transmission at one energy is 1.460. If one lead layer is moved into the device and the Green function is recomputed correctly, but the old broadening matrix is placed on the new surface, the trace gives 0.773.

The theorem proved here says that the trace is invariant when all its factors are recomputed. The proof also gives the rule by which the broadening matrix changes, and so it shows where the wrong number comes from.

\section{Setting and definitions}

The electrons do not interact, the Hamiltonian $H$ is Hermitian, and the orbitals are orthonormal. The device $D$ has finitely many orbitals. The leads $L$ and $R$ are coupled to $D$ but not to each other. Blocks of $H$ carry two labels, so $H_{LD}$ takes amplitudes on $D$ to $L$ and $H_{DL}=H_{LD}^\dagger$. The diagonal block of the device is written $H_D$.

Let $z=E+i\eta$ with $E$ real and $\eta>0$. The retarded self-energy of the left lead and its broadening matrix are
\begin{equation}
\Sigma_L=H_{DL}(z-H_{LL})^{-1}H_{LD},\qquad
\Gamma_L=i(\Sigma_L-\Sigma_L^\dagger),
\label{sigma}
\end{equation}
and likewise for $R$. The Green function of the device and the Caroli trace are
\begin{equation}
G=(z-H_D-\Sigma_L-\Sigma_R)^{-1},\qquad
T=\mathrm{Tr}\,[\Gamma_L G\,\Gamma_R G^\dagger].
\label{caroli}
\end{equation}
The transmission of the conductor is the value of $T$ for $\eta\to0^+$. I keep $\eta$ finite in the lemmas, because this shows what a finite $\eta$ does to the invariance.

Now choose a finite set $A$ of orbitals in the left lead and call the rest of that lead $L'$. The enlarged device is $A\cup D$, with Hamiltonian $H'$. Its left self-energy $\Sigma'_L$ is defined as in \eqref{sigma}, with $L'$ in place of $L$ and $A\cup D$ in place of $D$; its broadening is $\Gamma'_L$. The set $A$ may consist of whole layers, but it need not. If $L'$ still touches $D$ directly, $\Sigma'_L$ simply has elements on $D$ as well. The right lead touches only $D$, so $\Sigma_R$ and $\Gamma_R$ are unchanged apart from being padded with zeros on $A$.

\paragraph{Theorem.} Let $\eta\to0^+$ at an energy where the self-energies have finite limits and the matrices inverted below remain invertible. Then the enlarged device has the same Caroli trace as the original one, $T'=T$. The same holds when orbitals of the right lead are absorbed, and when both leads lose orbitals to the device.

\section{Eliminating the added orbitals}

Collect everything in the enlarged device except the right lead in the matrix
\begin{equation}
M=z-H'-\Sigma'_L=
\begin{pmatrix}M_{AA}&M_{AD}\\ M_{DA}&M_{DD}\end{pmatrix}.
\label{M}
\end{equation}

\paragraph{Lemma 1.} Elimination of $A$ from $M$ restores the original self-energy:
\begin{equation}
S\equiv M_{DD}-M_{DA}M_{AA}^{-1}M_{AD}=z-H_D-\Sigma_L .
\label{schur}
\end{equation}

\paragraph{Proof.} First, $M_{AA}$ is invertible for $\eta>0$. Write $\tau$ for the coupling from $L'$ to $A\cup D$ and $g'=(z-H_{L'L'})^{-1}$. Then $\Sigma'_L=\tau g'\tau^\dagger$. Since $(g'^{\dagger})^{-1}-g'^{-1}=-2i\eta$, we have
\begin{equation}
i(g'-g'^\dagger)=i\,g'^\dagger\left[(g'^{\dagger})^{-1}-g'^{-1}\right]g'
=2\eta\,g'^\dagger g' ,
\end{equation}
so $\Gamma'_L=2\eta\,\tau g'^\dagger g'\tau^\dagger$ has no negative eigenvalue. If $M_{AA}a=0$, then
\begin{equation}
0=i\,a^\dagger(M_{AA}^\dagger-M_{AA})a
=2\eta\,a^\dagger a+a^\dagger(\Gamma'_L)_{AA}a ,
\end{equation}
which forces $a=0$.

Now take any amplitudes $\phi_D$ on the device. Remove the right lead and solve $(z-H)\phi=s$ on $L\cup D$, with a source $s$ on $D$ alone. The lead rows read $(z-H_{LL})\phi_L=H_{LD}\phi_D$. Inserting their solution in the device rows gives
\begin{equation}
s=(z-H_D)\phi_D-H_{DL}\phi_L=(z-H_D-\Sigma_L)\phi_D .
\label{once}
\end{equation}
The same equations can be solved in two stages. Eliminating $L'$ first leaves $M(\phi_A;\phi_D)=(0;s)$. Its upper row gives $\phi_A=-M_{AA}^{-1}M_{AD}\phi_D$, and its lower row then gives $s=S\phi_D$. Because $\phi_D$ is arbitrary, comparison with \eqref{once} proves \eqref{schur}.

\section{How the broadening matrix transforms}

The solution for $\phi_A$ defines a matrix that continues device amplitudes into the absorbed region:
\begin{equation}
W_A=-M_{AA}^{-1}M_{AD},\qquad W=\begin{pmatrix}W_A\\ 1\end{pmatrix}.
\label{W}
\end{equation}

\paragraph{Lemma 2.} For every $\eta>0$,
\begin{equation}
\Gamma_L=W^\dagger\Gamma'_LW+2\eta\,W_A^\dagger W_A .
\label{cong}
\end{equation}

\paragraph{Proof.} Multiply $M$ by $W$ and use the definitions of $W_A$ and $S$:
\begin{equation}
MW=\begin{pmatrix}M_{AA}W_A+M_{AD}\\ M_{DA}W_A+M_{DD}\end{pmatrix}
=\begin{pmatrix}0\\ S\end{pmatrix}.
\end{equation}
The $D$ block of $W$ is the unit matrix, so $W^\dagger MW=S$. The adjoint of this equation is $W^\dagger M^\dagger W=S^\dagger$. Subtract the first from the second and multiply by $i$:
\begin{equation}
W^\dagger\,i(M^\dagger-M)\,W=i(S^\dagger-S).
\label{anti}
\end{equation}
The Hermitian $H'$ and the real $E$ cancel in $M^\dagger-M$, which leaves
\begin{equation}
i(M^\dagger-M)=i(-2i\eta+\Sigma'_L-\Sigma'^{\dagger}_L)=2\eta+\Gamma'_L .
\end{equation}
By Lemma 1 the same calculation for $S$ gives $i(S^\dagger-S)=2\eta+\Gamma_L$. Equation \eqref{anti} therefore reads $W^\dagger\Gamma'_LW+2\eta W^\dagger W=\Gamma_L+2\eta$. Since $W^\dagger W=1+W_A^\dagger W_A$, the unit matrices cancel and \eqref{cong} follows.

\paragraph{Remark: conservation of flux.} Under the effective Hamiltonian $H_D+\Sigma_L$, with $\Sigma_L$ taken at the energy of the state, amplitudes $\phi$ lose norm at the rate $\phi^\dagger\Gamma_L\phi/\hbar$. The continued state is $\psi=W\phi$. At $\eta\to0^+$ the lemma says $\phi^\dagger\Gamma_L\phi=\psi^\dagger\Gamma'_L\psi$: what leaves through the old boundary also leaves through the new one. At finite $\eta$ the difference, $2\eta\,\psi_A^\dagger\psi_A/\hbar$, is the rate at which norm disappears between the two boundaries.

\section{Proof of the theorem}

\paragraph{Lemma 3.} Let $G'=(M-\Sigma_R)^{-1}$ be the Green function of the enlarged device. Its columns belonging to $D$ are $G'_{\cdot D}=WG$.

\paragraph{Proof.} Call these columns $X=(X_A;X_D)$. They satisfy $(M-\Sigma_R)X=(0;1)$. As $\Sigma_R$ acts on $D$ alone, the upper row is $M_{AA}X_A+M_{AD}X_D=0$, so $X_A=W_AX_D$. The lower row becomes $(S-\Sigma_R)X_D=1$. By Lemma 1, $S-\Sigma_R=G^{-1}$, hence $X_D=G$ and $X=WG$. The inverse $G'$ exists whenever $M_{AA}^{-1}$ and $G$ do, because block elimination gives $\det(M-\Sigma_R)=\det M_{AA}\,\det(S-\Sigma_R)$.

\paragraph{Left absorption.} In the enlarged trace $\Gamma_R$ selects the columns of $G'$ that belong to $D$. Lemma 3 and the cyclic property of the trace give
\begin{align}
T'&=\mathrm{Tr}\,[\Gamma'_L\,(WG)\,\Gamma_R\,(WG)^\dagger]
=\mathrm{Tr}\,[W^\dagger\Gamma'_LW\,G\,\Gamma_RG^\dagger]\notag\\
&=T-2\eta\,\mathrm{Tr}\,[W_A^\dagger W_A\,G\,\Gamma_RG^\dagger],
\label{loss}
\end{align}
where the last step is Lemma 2. With $W_A$ and $G$ finite, the second term vanishes for $\eta\to0^+$, and $T'=T$.

\paragraph{Right absorption.} Let $B$ be the orbitals taken from the right lead, and let $D$ now denote the current device, which may already contain $A$. Put $N=E-H''-\Sigma'_R$ on $D\cup B$, directly in the limit $\eta\to0^+$. In the trace $\Gamma_R$ stands between $G$ and $G^\dagger$, so rows of the Green function are needed. Define
\begin{equation}
\widehat W=(1,\;-N_{DB}N_{BB}^{-1}).
\end{equation}
Then $\widehat WN=(S_R,0)$ with $S_R=N_{DD}-N_{DB}N_{BB}^{-1}N_{BD}$, and Lemma 1 applied to the right lead gives $S_R=E-H_D-\Sigma_R$. Hence $\widehat WN\widehat W^\dagger=S_R$. Subtracting this from its adjoint, as before, yields $\Gamma_R=\widehat W\Gamma'_R\widehat W^\dagger$.

The rows $Y=(Y_D,Y_B)$ of the new Green function that belong to $D$ obey $Y(N-\Sigma_L)=(1,0)$. The second column gives $Y_B=-Y_DN_{DB}N_{BB}^{-1}$. The first then gives $Y_D(S_R-\Sigma_L)=1$, so $Y_D=G$ and $Y=G\widehat W$. Therefore
\begin{equation}
T''=\mathrm{Tr}\,[\Gamma_L\,G\widehat W\,\Gamma'_R\,\widehat W^\dagger G^\dagger]
=\mathrm{Tr}\,[\Gamma_LG\,\Gamma_RG^\dagger]=T .
\end{equation}
Applying the two results one after the other covers absorption on both sides, which completes the proof.

\section{Periodic leads and the single chain}

Consider a lead of identical layers with internal Hamiltonian $h$ and hopping $V=H_{n,n+1}$, numbered from left to right. The retarded Green function on the last layer of the left lead satisfies
\begin{equation}
g=(E-h-V^\dagger gV)^{-1}.
\label{surf}
\end{equation}
Let the contact block from the device to this layer be $C_L$. When the layer is absorbed, $M_{AA}^{-1}=g$ and $M_{AD}=-C_L$, so $W_A=gC_L$. The new surface has the broadening $\Gamma_0=i(V^\dagger gV-V^\dagger g^\dagger V)$ of a lead layer, and Lemma 2 becomes
\begin{equation}
\Gamma_L=(gC_L)^\dagger\,\Gamma_0\,(gC_L).
\label{contact}
\end{equation}
If the contact is the same as the lead hopping, $C_L=V$, then $\Gamma_L=\Gamma_0$ and the equation reads $\Gamma_0=(gV)^\dagger\Gamma_0(gV)$. In that case the old matrix may be reused on the new surface. For a different contact this is in general not justified for the first absorbed layer, whose surface needs $\Gamma_0$ in place of $\Gamma_L$. From then on $\Gamma_0$ may be reused, because the later layers are joined by $V$.

A chain with one orbital per layer shows this explicitly. Take $h=0$, $V=-t$ with $t>0$, and $E=-2t\cos k$ with $0<k<\pi$. Equation \eqref{surf} becomes $t^2g^2-Eg+1=0$. The retarded root, with negative imaginary part, is $g=-e^{ik}/t$. Hence
\begin{equation}
\Gamma_0=it^2(g-g^*)=2t\sin k,\qquad gV=e^{ik}.
\end{equation}
Each absorbed layer multiplies the amplitude by a phase and leaves the flux alone. For a contact $C_L=-c$ with $c>0$, $W_A=(c/t)e^{ik}$ and $\Gamma_L=(c/t)^2\Gamma_0$. Placing the old $\Gamma_L$ on the new surface would thus multiply the transmission by $(c/t)^2$, which is right only for $c=t$.

\section{Where the invariance ends}

\paragraph{Finite imaginary part.} If $E+i\eta$ is used throughout, \eqref{loss} shows that left absorption cannot raise the trace. The subtracted term is not negative, since it is $2\eta$ times the trace of a product of two matrices without negative eigenvalues. For the single chain with $c=t$, $\Gamma_L$ and $\Gamma'_L$ are the same number $\Gamma_0$, now evaluated at finite $\eta$. Lemma 2 then reads $\Gamma_0=|W_A|^2(\Gamma_0+2\eta)$. With one channel $T'=|W_A|^2T$, and after $m$ layers
\begin{equation}
\frac{T^{(m)}}{T}=\left(1+\frac{2\eta}{\Gamma_0}\right)^{-m}.
\end{equation}
The loss is small if $2\eta m\ll\Gamma_0$. Near a band edge $\Gamma_0$ is smaller, so this condition demands a smaller $\eta$ than in the middle of the band.

\paragraph{Changed Hamiltonian.} The absorbed orbitals must keep the Hamiltonian they had in the lead. If their potential is recomputed after they join the device, for example to include screening, the two calculations describe different conductors. Equality returns when the same potential is included in the original $\Sigma_L$. Interactions that add a further self-energy with a non-Hermitian part to the absorbed orbitals also lie outside the theorem, because \eqref{cong} then acquires another term.

\paragraph{Singular energies.} Suppose $A$ is one orbital of energy $\varepsilon$, coupled by $v$ to the device and to nothing else. Its part of $\Sigma_L$ is $|v|^2/(E-\varepsilon)$, and $W_A=v/(E-\varepsilon)$. At $E=\varepsilon$ both diverge, so the original description fails there, while the enlarged matrix $M-\Sigma_R$ contains only finite elements from this orbital. More generally, a bound state of the detached lead with weight on $A$ can make $M_{AA}$ singular. Such energies are excluded from the theorem.

\section{A two-orbital ladder}

The example has two orbitals per layer and round parameters that represent no particular material:
\begin{align}
h&=\begin{pmatrix}0&-0.5\\-0.5&0\end{pmatrix},&
V&=\begin{pmatrix}-e^{0.4i}&-0.3\\0&-0.8\end{pmatrix},\notag\\
H_D&=\begin{pmatrix}0.6&-0.2\\-0.2&-0.4\end{pmatrix},&
C_L&=\begin{pmatrix}-0.7&0\\-0.2&-0.6\end{pmatrix},
\end{align}
all in eV. The right contact, from the first right layer to the device, has rows $(-0.6,-0.1)$ and $(0,-0.7)$ eV. The energy is $E=0.3$ eV, where both channels are open.

Absorb one left layer. The first element of $W_A=gC_L$ follows from the surface Green function:
\begin{align}
(W_A)_{11}&=(0.1075-0.9664i)(-0.7)+(0.2893+0.2838i)(-0.2)\notag\\
&=-0.1331+0.6197i .
\end{align}
The element below it is $(W_A)_{21}=-0.1881+0.1403i$. The new broadening has $\Gamma'_{11}=1.9327$, $\Gamma'_{22}=1.5390$ and $\Gamma'_{12}=0.2269-0.0595i$ eV. The transformation rule then gives
\begin{align}
(\Gamma_L)_{11}&=\Gamma'_{11}|(W_A)_{11}|^2+\Gamma'_{22}|(W_A)_{21}|^2
+2\,\mathrm{Re}\,[(W_A)_{11}^*\Gamma'_{12}(W_A)_{21}]\notag\\
&=0.7765+0.0847+0.0625=0.9237\ \mathrm{eV},
\end{align}
which agrees with the value found directly from the original self-energy. The broadening at the new surface is about twice as large, yet the flux is the same, because the amplitudes there are smaller.

For the transmission, let $K=G\,\Gamma_RG^\dagger$ on the original device. Its elements are $K_{11}=0.7899$, $K_{22}=0.8410$ and $K_{21}=-0.0674-0.0177i$, in 1/eV. With $(\Gamma_L)_{22}=0.8852$ and $(\Gamma_L)_{12}=0.1125+0.0176i$ eV, and with all products formed before rounding,
\begin{align}
T&=(\Gamma_L)_{11}K_{11}+(\Gamma_L)_{22}K_{22}
+2\,\mathrm{Re}\,[(\Gamma_L)_{12}K_{21}]\notag\\
&=0.7296+0.7444-0.0145=1.4595 .
\end{align}
With two spin states of equal transmission and the Fermi energy at $E$, the linear conductance at zero temperature is $(2e^2/h)\,T=113.1\ \mu\mathrm{S}$.

The trace keeps this value, to the ten decimals printed, with one layer absorbed on either side, with three on the left and two on the right, and with twelve on each side. A separate calculation matched incoming, reflected and transmitted waves and took $T$ from their fluxes, without Green functions. It gives the same transmission, and a reflection of 0.5405, so that the two add up to the two open channels. The agreement also holds at $E=-1.8$ and $1.8$ eV, where one channel is open and the other is evanescent.

Absorbing a single orbital of the neighbouring layer leaves the remaining lead in direct contact with $D$. The part of $\Sigma'_L$ on $D$ then has a norm of 0.51 eV, and $T$ is still 1.4595. This is a case in which the general form of $W$ is needed.

The failures can be sized as well. Raising the potential of the absorbed layer by 0.2 eV changes $T$ to 1.4369. The original device gives this same value once its self-energy contains the shift. With $\eta=1$ meV and no absorbed layer, $T$ is 1.4567. Absorbing one left layer lowers it by 0.0017, and twenty layers lower it by 0.0342, or 2.3\% of 1.4567. Both losses agree with the second term of \eqref{loss}. In this example, then, a broadening of 1 meV that changes the original trace by only 0.2\% causes a loss about twelve times as large when twenty layers are absorbed.

\section*{Numbers as computed}
\begin{verbatim}
Hopping phase: 0.4 rad; example energy E = 0.3 eV
Lead layer h (eV): [0.0000+0.0000i, -0.5000+0.0000i] [-0.5000+0.0000i, 0.0000+0.0000i]
Lead hopping V (eV): [-0.9211-0.3894i, -0.3000+0.0000i] [0.0000+0.0000i, -0.8000+0.0000i]
Device layer (eV): [0.6000+0.0000i, -0.2000+0.0000i] [-0.2000+0.0000i, -0.4000+0.0000i]
Left contact C_L (eV): [-0.7000+0.0000i, 0.0000+0.0000i] [-0.2000+0.0000i, -0.6000+0.0000i]
Right contact C_R (eV): [-0.6000+0.0000i, -0.1000+0.0000i] [0.0000+0.0000i, -0.7000+0.0000i]
Left surface Green function g (1/eV): [0.1075-0.9664i, 0.2893+0.2838i] [0.2474+0.1508i, 0.0748-1.2294i]
Gamma_L on original device (eV): [0.9237+0.0000i, 0.1125+0.0176i] [0.1125-0.0176i, 0.8852+0.0000i]
Gamma_L' on absorbed layer (eV): [1.9327+0.0000i, 0.2269-0.0595i] [0.2269+0.0595i, 1.5390+0.0000i]
W_A, one absorbed layer (no unit): [-0.1331+0.6197i, -0.1736-0.1703i] [-0.1881+0.1403i, -0.0449+0.7377i]
W^+ Gamma_L' W (eV): [0.9237-0.0000i, 0.1125+0.0176i] [0.1125-0.0176i, 0.8852-0.0000i]
Gamma_R on original device (eV): [0.6846+0.0000i, -0.0132+0.0428i] [-0.0132-0.0428i, 1.1783+0.0000i]
G on original device (1/eV): [-0.5390-0.9292i, -0.0677+0.0384i] [-0.0128+0.0523i, 0.4200-0.7318i]
Absorbed layers left, right -> T (no unit)
   0,  0 -> 1.4595294879
   1,  0 -> 1.4595294879
   0,  1 -> 1.4595294879
   3,  2 -> 1.4595294879
  12, 12 -> 1.4595294879
E (eV), open channels, T original, T with 3+2 layers, T flux, R flux
   -1.8  1  0.38303137  0.38303137  0.38303137  0.61696863
   -0.7  2  1.09775568  1.09775568  1.09775568  0.90224432
    0.3  2  1.45952949  1.45952949  1.45952949  0.54047051
    1.1  2  1.45582803  1.45582803  1.45582803  0.54417197
    1.8  1  0.45146824  0.45146824  0.45146824  0.54853176
Conductance (2e^2/h) T at zero temperature: 113.086 uS
T with old Gamma_L misplaced on new surface: 0.772829
T with one orbital of a layer absorbed: 1.4595294879
Norm of remaining lead self-energy on D: 0.5142 eV
Potential shift of absorbed layer: 0.2 eV
T with shift, enlarged device: 1.43686173
T with shift, original device: 1.43686173
Imaginary part eta: 1.0 meV; T, no layers: 1.45671203
Left layers absorbed, T, loss of T, loss from formula (no unit)
   1  1.45498479  0.00172724  0.00172724
  10  1.43949260  0.01721943  0.01721943
  20  1.42248318  0.03422885  0.03422885
\end{verbatim}
